# Vibrational frequencies when a neighbour crosses a cosine cutoff: a numerical check

```python
"""Jump of the Hessian and of vibrational frequencies at a cosine cutoff.

Energy: E = sum over centres i, neighbours j and Gaussians k of
    w_k(species i, species j) * exp(-eta_k r^2) * fc(r),
    fc(r) = (1 + cos(pi r / rc)) / 2 for r < rc, and 0 beyond.
Result under test: when one pair crosses rc, forces are continuous, but
the Hessian (inside minus outside) jumps by kappa * u u^T, with
    kappa = pi^2 P(rc) / (2 rc^2),
    P(r) = sum_k (w_k(ij) + w_k(ji)) exp(-eta_k r^2),
and u = (n on atom i, -n on atom j), n = unit vector along the pair.
Units: Angstrom, eV, atomic mass unit u, THz. A negative frequency
stands for an imaginary one. O = oxygen, M = metal.
"""
import numpy as np
from mpmath import mp, mpf
from scipy import constants as const

mp.dps = 45
RC = mpf(5)
ETA = (mpf('1.6'), mpf('0.05'))
WEIGHTS = {'OM': (120, -2), 'MO': (80, -1)}      # key: centre, neighbour
MASS_O, MASS_M = 16.0, 48.0
WINDOW = mpf('1.85')
TEMPERATURE = 700.0
HOST_THZ = 6.0
DELTA = mpf('1e-9')                              # distance from the cutoff
U_KG = const.physical_constants['atomic mass constant'][0]
THZ = np.sqrt(const.e / 1e-20 / U_KG) / (2 * np.pi) / 1e12


def energy(pos, species, weights=WEIGHTS, power=1):
    total = mpf(0)
    for i, centre in enumerate(pos):
        for j, other in enumerate(pos):
            key = species[i] + species[j]
            if i == j or key not in weights:
                continue
            r = mp.sqrt(sum((a - b) ** 2 for a, b in zip(centre, other)))
            if r >= RC:
                continue
            cut = ((1 + mp.cos(mp.pi * r / RC)) / 2) ** power
            total += cut * sum(w * mp.exp(-eta * r * r)
                               for w, eta in zip(weights[key], ETA))
    return total


def shifted(pos, moves):
    new = [list(p) for p in pos]
    for (atom, axis), step in moves:
        new[atom][axis] += step
    return new


def gradient(pos, species, atoms, weights=WEIGHTS):
    h = mpf('1e-14')
    return np.array([float((energy(shifted(pos, [((a, x), h)]), species, weights)
                            - energy(shifted(pos, [((a, x), -h)]), species, weights))
                           / (2 * h)) for a in atoms for x in range(3)])


def hessian(pos, species, atoms, weights=WEIGHTS, power=1):
    h = mpf('1e-12')
    coords = [(a, x) for a in atoms for x in range(3)]

    def e(*moves):
        return energy(shifted(pos, moves), species, weights, power)

    e0 = e()
    result = np.zeros((len(coords), len(coords)))
    for p, cp in enumerate(coords):
        result[p, p] = float((e((cp, h)) + e((cp, -h)) - 2 * e0) / h ** 2)
        for q in range(p):
            cq = coords[q]
            value = (e((cp, h), (cq, h)) - e((cp, h), (cq, -h))
                     - e((cp, -h), (cq, h)) + e((cp, -h), (cq, -h))) / (4 * h ** 2)
            result[p, q] = result[q, p] = float(value)
    return result


def frequency(stiffness_over_mass):
    return float(np.sign(stiffness_over_mass)
                 * np.sqrt(abs(stiffness_over_mass)) * THZ)


def pair_prefactor(r):
    return sum((a + b) * mp.exp(-eta * r * r)
               for a, b, eta in zip(WEIGHTS['OM'], WEIGHTS['MO'], ETA))


def pair_energy(r):
    return pair_prefactor(r) * (1 + mp.cos(mp.pi * r / RC)) / 2


kappa_mp = mp.pi ** 2 * pair_prefactor(RC) / (2 * RC ** 2)
kappa = float(kappa_mp)

# General cluster: every atom moves and metal atoms interact as well.
full_weights = dict(WEIGHTS, MM=(50, mpf('-0.8')))
n = [mpf(2) / 3, mpf(-1) / 3, mpf(2) / 3]
near = [[mpf(0)] * 3, [mpf('1.9'), mpf('0.3'), mpf('-0.2')],
        [mpf('-0.7'), mpf('1.8'), mpf('0.9')]]
sides = [near + [[(RC + sign * DELTA) * c for c in n]] for sign in (-1, 1)]
grads = [gradient(p, 'OMMM', range(4), full_weights) for p in sides]
force_change = np.max(np.abs(grads[0] - grads[1]))
assert force_change < 1e-6
hess = [hessian(p, 'OMMM', range(4), full_weights) for p in sides]
nf = np.array([float(c) for c in n])
u_vec = np.concatenate([nf, np.zeros(6), -nf])
hessian_error = np.max(np.abs(hess[0] - hess[1] - kappa * np.outer(u_vec, u_vec)))
assert hessian_error < 1e-6
root_mass = np.sqrt(np.repeat([MASS_O, MASS_M, MASS_M, MASS_M], 3))
eig_in, eig_out = [np.linalg.eigvalsh(k / np.outer(root_mass, root_mass))
                   for k in hess]
shift_sum = np.sum(eig_in - eig_out)
shift_rule = kappa * (1 / MASS_O + 1 / MASS_M)
assert abs(shift_sum - shift_rule) < 1e-6
assert np.all((eig_in - eig_out) * np.sign(kappa) > -1e-7)


# Oxygen in a triangular metal window, with outer metal atoms at distance R.
def window(R, directions, s=WINDOW, z=0):
    pos = [[mpf(0), mpf(0), mpf(z)]]
    pos += [[s * mp.cos(2 * mp.pi * k / 3), s * mp.sin(2 * mp.pi * k / 3), mpf(0)]
            for k in range(3)]
    pos += [[R * mpf(c) for c in d] for d in directions]
    return pos, 'O' + 'M' * (3 + len(directions))


def both_sides(directions, s=WINDOW, power=1):
    return [hessian(*window(RC + sign * DELTA, directions, s), [0], power=power)
            for sign in (-1, 1)]


AXIS = [(0, 0, 1)]
slope_s = mp.diff(pair_energy, WINDOW)
curve_s = mp.diff(pair_energy, WINDOW, 2)
k_axis = float(3 * slope_s / WINDOW)
k_plane = float(mpf(3) / 2 * (curve_s + slope_s / WINDOW))
assert np.max(np.abs(gradient(*window(RC, AXIS), [0]))) < 1e-10
h_in, h_out = both_sides(AXIS)
assert np.allclose(h_out, np.diag([k_plane, k_plane, k_axis]), atol=1e-6)
assert np.allclose(h_in, np.diag([k_plane, k_plane, k_axis + kappa]), atol=1e-6)
nu_out, nu_in = frequency(h_out[2, 2] / MASS_O), frequency(h_in[2, 2] / MASS_O)
first_order = kappa / (2 * MASS_O * np.sqrt(abs(k_axis) / MASS_O)) * THZ
# An imaginary mode grows in magnitude when kappa is negative.
assert abs((abs(nu_in) - abs(nu_out)) + first_order) < 0.03 * abs(first_order)

# Force of the outer atom at a small depth inside the cutoff.
depth = mpf('0.001')
pull = gradient(*window(RC - depth, AXIS), [0])[2]
assert abs(pull / (kappa * float(depth)) - 1) < 0.01

# Neighbour in the window plane: only one partner of the doublet jumps.
p_in, p_out = both_sides([(-1, 0, 0)])
assert np.allclose(p_in - p_out, np.diag([kappa, 0, 0]), atol=1e-6)
plane_out, plane_in = [frequency(k[0, 0] / MASS_O) for k in (p_out, p_in)]

# Oblique neighbour: first-order theory gives kappa/2 to each coupled mode.
half = 1 / mp.sqrt(2)
o_in, o_out = [np.linalg.eigvalsh(k) for k in both_sides([(-half, 0, half)])]
second_order = kappa ** 2 / (k_plane - k_axis)
oblique_shifts = np.sort(o_in - o_out)
assert np.all(np.abs(oblique_shifts - [kappa / 2, kappa / 2, 0]) < second_order)
oblique_jump = frequency(o_in[0] / MASS_O) - frequency(o_out[0] / MASS_O)

# Six neighbours crossing together.
octahedron = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
s_in, s_out = both_sides(octahedron)
assert np.allclose(s_in - s_out, 2 * kappa * np.eye(3), atol=1e-6)
six_in = frequency(s_in[2, 2] / MASS_O)

# Central energy difference exactly at the crossing, with a finite step.
step = mpf('0.01')


def central(directions):
    e = [energy(*window(RC, directions, z=z)) for z in (-step, 0, step)]
    return float((e[0] + e[2] - 2 * e[1]) / step ** 2)


fd_extra = central(AXIS) - central([])
assert abs(fd_extra / (kappa / 2) - 1) < 0.01

# A squared cosine cutoff removes the jump.
q_in, q_out = both_sides(AXIS, power=2)
squared_jump = np.max(np.abs(q_in - q_out))
assert squared_jump < 1e-6


# Saddle relaxed along the axis for several outer distances.
def axial_slope(z, R, s=WINDOW):
    h = mpf('1e-14')
    return (energy(*window(R, AXIS, s, z + h))
            - energy(*window(R, AXIS, s, z - h))) / (2 * h)


def relaxed(R):
    z = mp.findroot(lambda x: axial_slope(x, R), (mpf(0), mpf('1e-4')), tol=1e-20)
    k = hessian(*window(R, AXIS, z=z), [0])
    return float(z), frequency(k[2, 2] / MASS_O)


path = [(R, *relaxed(mpf(R))) for R in ('4.8', '4.9', '4.999', '5.001', '5.1')]
assert abs(path[2][2] - nu_in) < 1e-3 and abs(path[3][2] - nu_out) < 1e-3

# Soft axial mode: the number of unstable directions changes at the crossing.
soft_s = mp.findroot(lambda s: 3 * mp.diff(pair_energy, s) / s + kappa_mp / 2,
                     (mpf('2.05'), mpf('2.07')), tol=1e-20)
soft_in, soft_out = [np.linalg.eigvalsh(k) for k in both_sides(AXIS, s=soft_s)]
index_in, index_out = int(np.sum(soft_in < 0)), int(np.sum(soft_out < 0))
assert (index_out, index_in) == (0, 1)
gap = mpf('0.001')
partner = mp.findroot(lambda z: axial_slope(z, RC + gap, soft_s),
                      (gap * mpf('1.8'), gap * mpf('2.2')), tol=1e-20)
assert abs(partner / (2 * gap) - 1) < 0.01
assert all(axial_slope(gap * k / 2, RC - gap, soft_s) < 0 for k in range(-20, 21))
threshold = frequency(abs(kappa) / MASS_O)

# Host atoms on springs; constant forces balance the static push.
host_k = MASS_M * (HOST_THZ / THZ) ** 2
masses = np.sqrt(np.repeat([MASS_O] + [MASS_M] * 4, 3))
springs = np.diag([0.0] * 3 + [host_k] * 12)
mobile = []
for sign in (-1, 1):
    full = hessian(*window(RC + sign * DELTA, AXIS), range(5)) + springs
    values = np.linalg.eigvalsh(full / np.outer(masses, masses))
    assert np.sum(values < 0) == 1
    mobile.append(frequency(values[0]))


def amplitude(nu_thz, mass):
    omega = 2 * np.pi * nu_thz * 1e12
    x = const.hbar * omega / (2 * const.k * TEMPERATURE)
    return np.sqrt(const.hbar / (2 * mass * U_KG * omega) / np.tanh(x)) * 1e10


def wigner(nu_thz):
    return 1 + (const.h * nu_thz * 1e12 / (const.k * TEMPERATURE)) ** 2 / 24


print(f"cutoff rc = {float(RC):.2f} A, window s = {float(WINDOW):.2f} A")
print(f"Gaussian exponents = {float(ETA[0]):.2f}, {float(ETA[1]):.2f} A^-2")
print(f"O-centred weights = {WEIGHTS['OM']} eV")
print(f"M-centred weights = {WEIGHTS['MO']} eV")
print(f"masses O, M = {MASS_O:.0f}, {MASS_M:.0f} u")
print(f"1 sqrt(eV/A^2/u)/(2 pi) = {THZ:.4f} THz")
print(f"P(rc) = {float(pair_prefactor(RC)):.5f} eV")
print(f"fc''(rc-) = {float(mp.pi**2/(2*RC**2)):.5f} A^-2")
print(f"kappa = {kappa:.5f} eV/A^2")
print(f"cluster: largest force change = {force_change:.1e} eV/A")
print(f"cluster: Hessian jump error = {hessian_error:.1e} eV/A^2")
print(f"cluster: sum of shifts = {shift_sum:.6f} eV/A^2/u")
print(f"cluster: predicted sum = {shift_rule:.6f} eV/A^2/u")
print(f"phi'(s) = {float(slope_s):.4f} eV/A")
print(f"phi''(s) = {float(curve_s):.4f} eV/A^2")
print(f"K axis outside = {k_axis:.4f} eV/A^2")
print(f"K axis inside = {h_in[2, 2]:.4f} eV/A^2")
print(f"K plane outside = {k_plane:.4f} eV/A^2")
print(f"axis frequency outside = {nu_out:.4f} THz (imaginary)")
print(f"axis frequency inside = {nu_in:.4f} THz (imaginary)")
print(f"jump of its magnitude = {abs(nu_in)-abs(nu_out):.4f} THz")
print(f"first-order magnitude jump = {-first_order:.4f} THz")
print(f"gradient at depth 0.001 A = {pull:.4e} eV/A")
print(f"plane frequency outside = {plane_out:.4f} THz")
print(f"plane frequency inside = {plane_in:.4f} THz")
print(f"plane frequency jump = {plane_in-plane_out:.4f} THz")
print("oblique K shifts =", np.round(oblique_shifts, 5) + 0.0, "eV/A^2")
print(f"oblique: signed axis jump = {oblique_jump:.4f} THz")
print(f"central difference extra K = {fd_extra:.5f} eV/A^2")
print(f"kappa/2 = {kappa/2:.5f} eV/A^2")
print(f"squared cutoff: Hessian change = {squared_jump:.1e} eV/A^2")
for R, z, nu in path:
    print(f"R = {R} A: saddle z = {z:.5f} A, nu = {nu:.4f} THz")
print(f"soft window s = {float(soft_s):.4f} A")
print(f"soft K outside, inside = {soft_out[0]:.4f}, {soft_in[0]:.4f} eV/A^2")
print(f"unstable modes outside, inside = {index_out}, {index_in}")
print(f"saddle partner at R = rc+0.001 A: z = {float(partner):.6f} A")
print(f"highest frequency that can flip = {threshold:.4f} THz")
print(f"six neighbours: axis frequency inside = {six_in:.4f} THz")
print(f"host spring frequency = {HOST_THZ:.1f} THz, k = {host_k:.3f} eV/A^2")
print(f"mobile host: outside = {mobile[1]:.4f} THz")
print(f"mobile host: inside = {mobile[0]:.4f} THz")
print(f"mobile host: magnitude jump = {abs(mobile[0])-abs(mobile[1]):.4f} THz")
print(f"temperature = {TEMPERATURE:.0f} K")
print(f"rigid host: O rms amplitude in plane = {amplitude(plane_out, MASS_O):.4f} A")
print(f"M rms amplitude on spring = {amplitude(HOST_THZ, MASS_M):.4f} A")
print(f"rigid host: classical rate factor in/out, plane case = {plane_out/plane_in:.5f}")
print(f"rigid host: Wigner factor outside = {wigner(nu_out):.5f}")
print(f"rigid host: Wigner factor inside = {wigner(nu_in):.5f}")
print("verified")
```

It prints:

```
cutoff rc = 5.00 A, window s = 1.85 A
Gaussian exponents = 1.60, 0.05 A^-2
O-centred weights = (120, -2) eV
M-centred weights = (80, -1) eV
masses O, M = 16, 48 u
1 sqrt(eV/A^2/u)/(2 pi) = 15.6333 THz
P(rc) = -0.85951 eV
fc''(rc-) = 0.19739 A^-2
kappa = -0.16966 eV/A^2
cluster: largest force change = 4.1e-10 eV/A
cluster: Hessian jump error = 2.5e-10 eV/A^2
cluster: sum of shifts = -0.014138 eV/A^2/u
cluster: predicted sum = -0.014138 eV/A^2/u
phi'(s) = -2.6481 eV/A
phi''(s) = 21.4624 eV/A^2
K axis outside = -4.2942 eV/A^2
K axis inside = -4.4638 eV/A^2
K plane outside = 30.0466 eV/A^2
axis frequency outside = -8.0990 THz (imaginary)
axis frequency inside = -8.2574 THz (imaginary)
jump of its magnitude = 0.1584 THz
first-order magnitude jump = 0.1600 THz
gradient at depth 0.001 A = -1.6979e-04 eV/A
plane frequency outside = 21.4234 THz
plane frequency inside = 21.3628 THz
plane frequency jump = -0.0606 THz
oblique K shifts = [-0.08504 -0.08462  0.     ] eV/A^2
oblique: signed axis jump = -0.0798 THz
central difference extra K = -0.08526 eV/A^2
kappa/2 = -0.08483 eV/A^2
squared cutoff: Hessian change = 1.8e-22 eV/A^2
R = 4.8 A: saddle z = -0.00867 A, nu = -8.3014 THz
R = 4.9 A: saddle z = -0.00407 A, nu = -8.2798 THz
R = 4.999 A: saddle z = -0.00004 A, nu = -8.2576 THz
R = 5.001 A: saddle z = 0.00000 A, nu = -8.0990 THz
R = 5.1 A: saddle z = 0.00000 A, nu = -8.0990 THz
soft window s = 2.0629 A
soft K outside, inside = 0.0848, -0.0848 eV/A^2
unstable modes outside, inside = 0, 1
saddle partner at R = rc+0.001 A: z = 0.001999 A
highest frequency that can flip = 1.6098 THz
six neighbours: axis frequency inside = -8.4129 THz
host spring frequency = 6.0 THz, k = 7.070 eV/A^2
mobile host: outside = -8.3914 THz
mobile host: inside = -8.5387 THz
mobile host: magnitude jump = 0.1473 THz
temperature = 700 K
rigid host: O rms amplitude in plane = 0.0485 A
M rms amplitude on spring = 0.0930 A
rigid host: classical rate factor in/out, plane case = 1.00284
rigid host: Wigner factor outside = 1.01285
rigid host: Wigner factor inside = 1.01335
verified
```
